\section*{Elastic image correction for an oxygen interstitial in a fixed supercell}

\section{Definitions and conventions}

A program that computes a point defect in a periodic supercell offers a choice: keep the cell fixed while the atoms relax, or relax the cell as well. It may also offer an elastic correction for the periodic images. This guide derives what these choices mean for a neutral interstitial such as dissolved oxygen.

The cell has volume $V$ and edge $L$, and is fixed at the stress-free lattice constant of the perfect host. The formation energy is
\begin{equation}
E_f(L)=E_{\rm def}(L)-E_{\rm bulk}(L)-\mu_{\rm O},
\end{equation}
where $\mu_{\rm O}$ is the oxygen chemical potential. Both cells contain the same number of host atoms. The wanted quantity is the limit $E_f^\infty$ of one defect in an infinite crystal.

Strain is $\varepsilon_{ij}$, repeated indices are summed, and stress is positive in tension:
\begin{equation}
\sigma_{ij}=\frac1V\frac{\partial E}{\partial\varepsilon_{ij}} .
\end{equation}
The elastic dipole tensor is defined by how the defect energy responds to homogeneous strain:
\begin{equation}
P_{ij}=-\left.\frac{\partial (E_{\rm def}-E_{\rm bulk})}{\partial\varepsilon_{ij}}\right|_{\varepsilon=0}.
\label{Pdef}
\end{equation}
It has the unit of energy. The energy of a defect that pushes its surroundings outward falls when the crystal expands, so the trace $P_{ii}$ is positive.

\section{The dipole from the residual stress}

At small strain, with $C_{ijkl}$ the elastic constants and $\sigma^{\rm b}$ any stress left in the perfect cell,
\begin{align}
E_{\rm bulk}(\varepsilon)&=E_{\rm bulk}(0)+V\sigma^{\rm b}_{ij}\varepsilon_{ij}+\tfrac V2C_{ijkl}\varepsilon_{ij}\varepsilon_{kl},\\
E_{\rm def}(\varepsilon)&=E_{\rm def}(0)+(V\sigma^{\rm b}_{ij}-P_{ij})\varepsilon_{ij}+O(\varepsilon^2).
\end{align}
The second line restates (\ref{Pdef}). Differentiating it at $\varepsilon=0$ gives $V\sigma^{\rm def}_{ij}=V\sigma^{\rm b}_{ij}-P_{ij}$, hence
\begin{equation}
P_{ij}=-V\left(\sigma^{\rm def}_{ij}-\sigma^{\rm b}_{ij}\right).
\label{Pstress}
\end{equation}
The defect changes the stiffness of the cell, but that change enters at order $\varepsilon^2$ and does not affect (\ref{Pstress}).

A stress routine differentiates the energy at given atomic positions, whereas (\ref{Pdef}) refers to relaxed energies. With $u$ the atomic displacements, the two are linked by
\begin{equation}
\frac{dE}{d\varepsilon_{ij}}=\frac{\partial E}{\partial\varepsilon_{ij}}+\sum_a\frac{\partial E}{\partial u_a}\frac{du_a}{d\varepsilon_{ij}} .
\end{equation}
The last term vanishes when the forces vanish. The atoms must therefore be well relaxed before the stress is read.

\section{The energy of the periodic images}

Far from the defect the crystal is treated as a linear elastic continuum. In a displacement field $u_i(\mathbf r)$ the defect has energy $-P_{ij}\partial_ju_i(0)$. This equals $-\int F_iu_i\,d^3r$ with the force density
\begin{equation}
F_i(\mathbf r)=-P_{ij}\partial_j\delta(\mathbf r),
\end{equation}
because moving the derivative onto $u_i$ changes the sign once. The total elastic energy is
\begin{equation}
W=\tfrac12\int C_{ijkl}\,\partial_ju_i\,\partial_lu_k\,d^3r-\int F_iu_i\,d^3r .
\end{equation}
Setting its variation to zero gives $C_{ijkl}\partial_j\partial_lu_k=-F_i$. Multiplying by $u_i$ and integrating by parts shows that the first integral, without its factor $\tfrac12$, equals $\int F_iu_i\,d^3r$. Therefore $W=-\tfrac12\int F_iu_i\,d^3r$ at equilibrium.

In the periodic cell $\delta(\mathbf r)$ becomes $V^{-1}\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$, with $\mathbf G$ the reciprocal vectors of the supercell. The Fourier components of the force are $F_{i,\mathbf G}=-(i/V)P_{ij}G_j$. Each derivative of $u$ gives a factor $iG$, so equilibrium reads
\begin{equation}
G^2\,\Gamma_{ik}(\hat{\mathbf G})\,u_{k,\mathbf G}=F_{i,\mathbf G},\qquad
\Gamma_{ik}(\hat{\mathbf k})=C_{ijkl}\hat k_j\hat k_l .
\end{equation}
The term $\mathbf G=0$ has no force. A mean strain would be a displacement linear in $\mathbf r$, which the fixed cell forbids. Inserting the solution into $W=-\tfrac V2\sum_{\mathbf G}F^*_{i,\mathbf G}u_{i,\mathbf G}$ gives
\begin{equation}
W_{\rm cell}=-\frac1{2V}\sum_{\mathbf G\ne0}f(\hat{\mathbf G}),\qquad
f(\hat{\mathbf k})=(P\hat{\mathbf k})\cdot\Gamma^{-1}(P\hat{\mathbf k}).
\end{equation}
The powers of $G$ have cancelled: $f$ depends on direction alone. For the isolated defect, $V^{-1}\sum_{\mathbf G}$ becomes $\int d^3k/(2\pi)^3$. The image energy is the difference,
\begin{equation}
E_{\rm img}=-\frac12\left[\frac1V\sum_{\mathbf G\ne0}f(\hat{\mathbf G})-\int\!\frac{d^3k}{(2\pi)^3}f(\hat{\mathbf k})\right],
\label{Eimg}
\end{equation}
and the corrected result is $E_f(L)-E_{\rm img}$.

Sum and integral diverge separately, because a point dipole has infinite continuum self-energy. Multiplying both by $e^{-s^2k^2}$ spreads the dipole over a width of order $s$ and gives both the same finite self-energy. With $\langle f\rangle$ the average of $f$ over directions, the integral becomes
\begin{equation}
\frac{4\pi\langle f\rangle}{(2\pi)^3}\int_0^\infty k^2e^{-s^2k^2}dk
=\frac{\langle f\rangle}{2\pi^2}\,\frac{\sqrt\pi}{4s^3}
=\frac{\langle f\rangle}{8\pi^{3/2}s^3}.
\end{equation}
The bracket in (\ref{Eimg}) is evaluated at several small $s$ and extrapolated to $s=0$ as a polynomial in $s^2$, the variable in which the cutoff factor expands. For a given cell shape and $P$, the result is proportional to $1/V$.

\section{The same energy in real space}

The interaction of two dipoles at separation $\mathbf R$ is $-K(\mathbf R)$, with $K(\mathbf R)=\int\frac{d^3k}{(2\pi)^3}f(\hat{\mathbf k})e^{i\mathbf k\cdot\mathbf R}$. Let $t=\hat{\mathbf k}\cdot\hat{\mathbf R}$. Since $f$ is even, the radial integral may be replaced by half the integral over the whole line:
\begin{equation}
\tfrac12\int_{-\infty}^{\infty}k^2e^{ikRt}dk=-\pi\,\delta''(Rt)=-\frac{\pi}{R^3}\delta''(t).
\end{equation}
Two integrations by parts in $t$ then leave an integral over the circle perpendicular to $\mathbf R$:
\begin{equation}
K(\mathbf R)=-\frac1{8\pi^2R^3}\int_0^{2\pi}\left.\frac{\partial^2f}{\partial t^2}\right|_{t=0}d\phi .
\end{equation}

A sum of $R^{-3}$ terms over a lattice depends on the shape in which it is cut off. Take a smooth spherical window $w(R)$, equal to one near the origin and falling to zero far away. Poisson summation of $Kw$ over all lattice vectors reproduces the reciprocal sum together with a $\mathbf G=0$ term, $V^{-1}\int Kw\,d^3r$. The angular average of the smeared $K$ is $\langle f\rangle$ times a normalized Gaussian, so this term is $\langle f\rangle/V$. It must be removed because the mean strain is zero. The $\mathbf R=0$ term is the integral in (\ref{Eimg}). Hence, for a broad window,
\begin{equation}
E_{\rm img}=-\frac12\sum_{\mathbf R\ne0}K(\mathbf R)w(R)+\frac{\langle f\rangle}{2V}.
\label{real}
\end{equation}
The first part is the interaction with the images, halved because each pair is shared. The second comes from the condition of zero mean strain, which a pair sum alone omits. It is not the energy released when the cell is freed, which is derived below.

The two routes were compared numerically for a dipole with diagonal elements 5, 3 and 4~eV and off-diagonal elements $P_{xy}=0.8$, $P_{xz}=-0.5$, $P_{yz}=0.4$~eV, in the elastic medium of the example below. Both give $-0.01988$~eV\,nm$^3$ for $V$ times the bracket in (\ref{Eimg}). The mean-strain term contributes $-0.02314$ of this and the images $+0.00326$.

\section{Limiting cases}

\subsection{Isotropic medium}

Let $P_{ij}=P\delta_{ij}$, as at a site of cubic symmetry. In an isotropic medium $\Gamma\hat{\mathbf k}=C_{11}\hat{\mathbf k}$, so $f=P^2/C_{11}$ in every direction. The kernel $K(\mathbf R)$ vanishes and (\ref{real}) leaves
\begin{equation}
E_{\rm img}=\frac{P^2}{2VC_{11}} .
\label{iso}
\end{equation}
The images do not interact in this case, yet the fixed-cell energy is too high: the defect cannot expand the cell.

\subsection{An anisotropic crystal}

An fcc crystal with nearest-neighbour bonds has $C_{11}=2c$ and $C_{12}=C_{44}=c$, as shown below. Then, without summation over $i$,
\begin{equation}
\Gamma_{ik}=c\left[(1-\hat k_i^2)\delta_{ik}+2\hat k_i\hat k_k\right].
\end{equation}
To find $y=\hat{\mathbf k}\cdot\Gamma^{-1}\hat{\mathbf k}$, solve $\Gamma\mathbf x=\hat{\mathbf k}$ with $y=\hat{\mathbf k}\cdot\mathbf x$. The components are $x_i=\hat k_i(1/c-2y)/(1-\hat k_i^2)$. Multiplying by $\hat k_i$ and summing gives
\begin{equation}
f=P^2y=\frac{P^2}{c}\,\frac{S}{1+2S},\qquad S=\sum_i\frac{\hat k_i^2}{1-\hat k_i^2}.
\end{equation}
The function $x/(1-x)$ is convex and the $\hat k_i^2$ add to one, so $S$ is smallest along $\langle111\rangle$, where $S=3/2$. It diverges along $\langle100\rangle$. Thus $f$ lies between $\tfrac38P^2/c$ and $\tfrac12P^2/c=P^2/C_{11}$, and the mean-strain part of $E_{\rm img}$ lies between 75\% and 100\% of (\ref{iso}).

\subsection{The stress-free cell}

Suppose the cell of a cubic-symmetry defect is also relaxed. A strain $\varepsilon_{ij}=e\,\delta_{ij}$ changes the energy by
\begin{equation}
-3Pe+\tfrac V2(3C_{11}+6C_{12})e^2=-3Pe+\tfrac92KVe^2,
\end{equation}
where $K=(C_{11}+2C_{12})/3$, written without an argument, is the bulk modulus and not the kernel $K(\mathbf R)$. The minimum is at
\begin{equation}
e=\frac{P}{3KV},\qquad \Delta E=-\frac{P^2}{2KV}.
\label{free}
\end{equation}
Hence $E_f^\infty\simeq E_f^{\rm free}-E_{\rm img}+P^2/(2KV)$. Relaxing the cell replaces one $1/V$ error by another. In an isotropic medium the new error is $(P^2/2V)(1/C_{11}-1/K)$, which is negative because $C_{11}>K$ when the shear modulus is positive.

\section{What remains after the correction}

Equation (\ref{Eimg}) removes the leading elastic term, of order $L^{-3}$. At a centrosymmetric site the second moments of the defect forces vanish by inversion, and the third moments bring two more derivatives, hence $L^{-5}$. Without inversion symmetry a dipole--quadrupole term in $R^{-4}$ could appear. It is odd in $\mathbf R$, however, and the interaction of two identical defects is even, so it cancels. The dependence of lattice stiffness on wavelength adds two powers of $k$ and also gives $L^{-5}$. The response of $P$ to the image strain, itself of order $L^{-3}$, gives an energy of order $L^{-6}$.

A neutral defect in an insulator may also carry an electric dipole. Its periodic images give a separate energy of order $L^{-3}$, which the elastic correction does not remove. In a free-electron-like metal at low electronic temperature, the Friedel oscillations of the electron density around neutral defects give an interaction that changes sign with distance and whose envelope also falls as $R^{-3}$. The elastic correction does not remove this either. Nor does the correction treat net charge, overlap of defect orbitals, or errors of Brillouin-zone sampling that change with cell size. It also fails when the strongly distorted regions of neighbouring images touch.

\section{Worked example}

The host is a model fcc metal with lattice constant $a=0.405$~nm. Nearest neighbours at $r_0=a/\sqrt2$ are joined by Morse bonds $D(1-e^{-\alpha(r-r_0)})^2$, with $D=0.5$~eV and $\alpha=12$~nm$^{-1}$. The bond stiffness is $\kappa=2D\alpha^2=144$~eV/nm$^2$. With atomic volume $a^3/4$, bond unit vectors $\mathbf n$ and half of each bond assigned to each atom,
\begin{equation}
C_{ijkl}=\frac{\kappa r_0^2}{2(a^3/4)}\sum_{\mathbf n}n_in_jn_kn_l=\frac{\kappa}{a}\sum_{\mathbf n}n_in_jn_kn_l .
\end{equation}
Of the twelve neighbours, eight have $n_x^4=\tfrac14$ and four have $n_x^2n_y^2=\tfrac14$. So $C_{11}=2\kappa/a$ and $C_{12}=C_{44}=\kappa/a$, that is 113.9 and 57.0~GPa, with $K=76.0$~GPa (474~eV/nm$^3$).

The model oxygen sits in the octahedral hole and repels its six neighbours with energy $B(1-r/r_c)^4$ for $r<r_c$, where $B=20$~eV and $r_c=0.32$~nm. Its chemical binding and $\mu_{\rm O}$ do not depend on cell size and are set to zero. The energies below are therefore the distortion part of $E_f$. Atoms were relaxed by Newton's method in cubic cells of edge $L=na$. In the largest cell the oxygen--host distance grows from 0.2025 to 0.2162~nm.

For $n=3$ (108 host atoms) the residual stress is $-0.4126$~GPa, or $-2.575$~eV/nm$^3$, and the host is stress-free. With $V=1.7936$~nm$^3$, (\ref{Pstress}) gives $P=2.575\times1.7936=4.62$~eV. The series is:

\begin{center}
\begin{tabular}{ccccc}
$n$ & $P$ (eV) & raw (eV) & $E_{\rm img}$ (meV) & corrected (eV)\\
2 & 4.618 & 1.72312 & 19.25 & 1.70387\\
3 & 4.619 & 1.71053 & 5.71 & 1.70482\\
4 & 4.618 & 1.70758 & 2.41 & 1.70517\\
5 & 4.617 & 1.70651 & 1.23 & 1.70528\\
6 & 4.617 & 1.70603 & 0.71 & 1.70532\\
8 & 4.616 & 1.70564 & 0.30 & 1.70534
\end{tabular}
\end{center}

To judge convergence without using the correction, the raw energies at $n=5,6,8$ were solved for $E^\infty+c\,n^{-3}+d\,n^{-5}$. This gives $E^\infty=1.70534$~eV and $c=0.1525$~eV. Elastic theory, with $P$ from $n=8$, gives $c=0.1539$~eV, a difference of 0.9\%. The fitted $c$ is not yet converged: the same fit at $n=8,10,12$ gives 0.1537~eV, about 0.1\% from the theory, and leaves $E^\infty$ unchanged to the digits shown. Relative to this $E^\infty$, the raw error at $n=3$ is 5.2~meV and the corrected error is $-0.5$~meV. At $n=2$ they are 17.8 and $-1.5$~meV. The correction overshoots slightly, by 8\% of $E_{\rm img}$ at $n=2$ and 9\% at $n=3$. Since $P$ varies by less than 0.1\% over the series, the choice of which tabulated $P$ to insert changes $E_{\rm img}$ by less than 0.2\% and cannot account for this. Nor can the $L^{-6}$ response energy described above. The image strain at the defect, $e\,\delta_{ij}$ with $e=-2E_{\rm img}/(3P)$, is $-0.0008$ at $n=3$, and the second derivative of $E_{\rm def}-E_{\rm bulk}$ with respect to $e$ is about 79~eV. Half their product $79\,e^2$ is $+0.03$~meV ($+0.3$~meV at $n=2$), small and of the opposite sign. In larger cells the corrected error follows the $L^{-5}$ law, approaching $-0.21\,n^{-5}$~eV for $n=8$ to 12; at $n=2$ and 3 it has not yet reached that form.

The isotropic estimate (\ref{iso}) for $n=3$ is 8.36~meV, against 5.71~meV from the full sum. By the bounds above, the mean-strain part is at least $0.75\times8.36=6.27$~meV. The images must therefore attract, lowering the energy by at least 0.56~meV.

Relaxing the $n=3$ cell as well, at the strain $e=0.00181$ predicted by (\ref{free}), lowers the energy by 12.50~meV; the prediction is 12.55~meV. The stress-free energy, 1.69803~eV, is then 7.3~meV too low. Correcting it gives $1.69803-0.00571+0.01255=1.70487$~eV, within 0.1~meV of the corrected fixed-cell value.

A second interstitial tests the tensor form. Its repulsion is multiplied by 1.3 for the two neighbours along $z$ and by 0.7 for the other four. At $n=3$ the stress gives $P_{xx}=3.660$ and $P_{zz}=5.011$~eV. Finite differences of the relaxed energy under strain give the same values to these digits. The fitted and predicted $c$ are 0.1350 and 0.1359~eV.

\section{How accurate the stress must be}

An uncorrected stress offset $\sigma_0$, taken as hydrostatic, changes the apparent dipole to $P-V\sigma_0$. For fixed cell shape and elastic constants write $E_{\rm img}=AP^2/V$. The apparent correction is
\begin{equation}
\frac{A(P-V\sigma_0)^2}{V}=\frac{AP^2}{V}-2AP\sigma_0+AV\sigma_0^2 .
\end{equation}
The linear error does not shrink with cell size, and the quadratic one grows. An offset of $-0.1$~GPa adds 1.12~eV to $P$ at $n=3$ and 8.96~eV at $n=6$. At $n=6$ the apparent correction would be $0.713\,(13.573/4.617)^2\simeq6.2$~meV instead of 0.7~meV.

Subtracting the bulk stress removes the part common to both cells. With the $n=3$ lattice stretched by 0.1\%, the unsubtracted dipole is 2.06~eV and the subtracted one 4.60~eV, close to the unstretched 4.62~eV. What survives is the difference in stress error between the two calculations. To first order the relative error of $E_{\rm img}$ is $2V|\sigma_0|/P$. Keeping it below 10\% at $n=3$ requires $|\sigma_0|<0.05P/V$, about 0.02~GPa.

\section{Choosing the settings}

For the elastic part of the size error of a neutral defect, in a crystal with known elastic constants, the analysis supports this procedure.

\begin{enumerate}
\item Compute the perfect and defective cells with the same cell vectors, basis and sampling. Relax the atoms at fixed cell and obtain $P$ from (\ref{Pstress}).
\item Use elastic constants from the same level of theory, with the atoms relaxed under strain if the host has more than one atom per primitive cell (a piezoelectric host needs an electromechanical term in $\Gamma$ that is not derived here), and evaluate (\ref{Eimg}) with the full tensor. Use (\ref{iso}) only as a rough estimate, for a cubic-symmetry defect in a cubic cell: elastic anisotropy changes the result, and so does the cell shape, the more so the stronger the anisotropy. In the model crystal $E_{\rm img}$ is 0.68 of (\ref{iso}) for a cube, 0.35 for edges $1{:}1{:}2$, 0.03 for $1{:}1{:}3$ and $-0.60$ for $3{:}3{:}1$, so it can vanish or change sign; with the aluminium-like constants below the same shapes give 0.89, 0.81, 0.71 and 0.54.
\item If the cell was relaxed too, include the term from (\ref{free}), which holds for a cubic-symmetry defect in a cubic crystal. In the example, applying the fixed-cell correction alone to the stress-free energy at $n=3$ would increase its error from $-7.3$ to $-13.0$~meV.
\item Repeat in a larger cell and compare corrected energies. A stable $P$ is not enough: in the example $P$ is converged at $n=2$ while the raw energy is wrong by 18~meV.
\end{enumerate}

If corrected energies still drift as $1/V$, suspect the elastic constants, an error in $P$ that is the same in every cell, or a size-dependent electronic error. A constant stress offset behaves differently: the linear part of its error is the same in every cell, so comparing corrected energies does not reveal that part. The quadratic part grows with $V$, but it is a visible drift only when the offset or the cell is large enough. The stress must be checked separately. In the example an error below 1~meV needs $n=6$ without the correction and $n=3$ with it.

\section{The model beside aluminium}

The lattice constant and bulk modulus are in the rough regime of aluminium, but $C_{44}$ is about twice too large. With the inputs $C_{11},C_{12},C_{44}=107,61,28$~GPa, chosen only to resemble aluminium roughly, and with $P$ and $V$ held fixed, the $n=3$ image energy rises from 5.7 to 7.9~meV. The repulsive contact replaces strong chemical bonding, so neither the preferred hole nor the value of $P$ is a prediction for real oxygen. Real oxidizing metal also contains oxide, grain boundaries and other defects, which break the assumption of one isolated interstitial.

Vibrations are neglected too. Treating the oxygen, of mass 16~u, as an oscillator in a frozen host gives a zero-point energy of about 44~meV, larger than every image energy in the table. The correction still matters for comparisons between cells. At 700~K, where $k_BT=60$~meV, the raw error multiplies a dilute solubility proportional to $e^{-E_f/k_BT}$ by 0.74 at $n=2$ and by 0.92 at $n=3$.
